# Valence shear deformation potential in the nearest-neighbour sp3 model of diamond crystals: verification in Python

```python
"""Valence shear deformation potential b of the nearest-neighbour diamond model.

Result under test: for traceless tetragonal strain e = diag(ex, ex, ez) the
p-like valence top at Gamma shifts by dE_i = 3 b e_i with b = -2 Vxy / 3,
whatever power laws the two-centre integrals follow with bond length.
  pps, ppp  : p-p sigma and pi integrals (eV)
  Vxx, Vxy  : (4/3)(pps + 2 ppp) and (4/3)(pps - ppp), sums over four bonds
  exponents : each integral scales as (bond length)**(-exponent)
Each atom carries s, px, py, pz and five d orbitals; the d orbitals are
decoupled and high in energy unless d couplings are given.
"""
import numpy as np
from scipy import constants as const

BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
GAMMA, XPOINT = np.zeros(3), np.array([1.0, 0.0, 0.0])   # units of 2 pi / a
INTEGRALS = ["sss", "sps", "pps", "ppp", "pds", "pdp", "dds", "ddp", "ddd"]
NORB = 9


def d_tensors():
    """The five d orbitals as normalized traceless symmetric tensors."""
    q = np.zeros((5, 3, 3))
    for m, (i, j) in enumerate([(1, 2), (2, 0), (0, 1)]):
        q[m, i, j] = q[m, j, i] = 1 / np.sqrt(2)
    q[3] = np.diag([1, -1, 0]) / np.sqrt(2)
    q[4] = np.diag([-1, -1, 2]) / np.sqrt(6)
    return q


Q = d_tensors()


def bond_block(n, v):
    """Couplings from atom A (rows) to atom B (columns) along unit vector n."""
    t = np.zeros((NORB, NORB))
    t[0, 0] = v["sss"]
    t[0, 1:4] = v["sps"] * n
    t[1:4, 0] = -v["sps"] * n
    t[1:4, 1:4] = v["ppp"] * np.eye(3) + (v["pps"] - v["ppp"]) * np.outer(n, n)
    qn = Q @ n
    nqn = qn @ n
    pd = (v["pds"] * np.sqrt(1.5) * np.outer(n, nqn)
          + v["pdp"] * np.sqrt(2) * (qn.T - np.outer(n, nqn)))
    t[1:4, 4:] = pd
    t[4:, 1:4] = -pd.T
    sigma = 1.5 * np.outer(nqn, nqn)
    pi = 2 * (qn @ qn.T - np.outer(nqn, nqn))
    t[4:, 4:] = v["dds"] * sigma + v["ddp"] * pi + v["ddd"] * (np.eye(5) - sigma - pi)
    return t


def hamiltonian(par, strain, exponents, k=GAMMA, onsite=0.0):
    """Bloch matrix; k.d is unchanged by strain when k follows the lattice."""
    ab = np.zeros((NORB, NORB), complex)
    for bond in BONDS:
        vec = (np.eye(3) + strain) @ bond
        length = np.linalg.norm(vec)
        v = {name: par.get(name, 0.0) * length ** (-exponents[name]) for name in INTEGRALS}
        phase = np.exp(2j * np.pi * (k @ bond) * np.sqrt(3) / 4)
        ab += phase * bond_block(vec / length, v)
    diag = np.concatenate([[par["Es"]], par["Ep"] + onsite * np.diag(strain),
                           np.full(5, par.get("Ed", 50.0))])
    return np.block([[np.diag(diag), ab], [ab.conj().T, np.diag(diag)]])


def common(power):
    return {name: power for name in INTEGRALS}


MIXED = dict(zip(INTEGRALS, [1.0, 2.5, 3.3, 4.7, 2.0, 3.0, 4.0, 1.5, 5.0]))


def tetragonal(ez):
    return np.diag([-ez / 2, -ez / 2, ez])


def valence_levels(par, strain, exponents, onsite=0.0):
    """Energies of the xy doublet (mean) and of the z singlet at Gamma."""
    e, u = np.linalg.eigh(hamiltonian(par, strain, exponents, onsite=onsite))
    weight = np.abs(u[3, 1:4]) ** 2 + np.abs(u[NORB + 3, 1:4]) ** 2
    iz = int(np.argmax(weight))
    rest = [i for i in range(3) if i != iz]
    return e[1:4][rest].mean(), e[1 + iz]


def b_numeric(par, exponents, onsite=0.0, h=1e-4):
    """b from central differences of the z level and of the xy doublet."""
    plus = valence_levels(par, tetragonal(h), exponents, onsite)
    minus = valence_levels(par, tetragonal(-h), exponents, onsite)
    slope_xy, slope_z = [(p - m) / (2 * h) for p, m in zip(plus, minus)]
    assert abs(slope_xy + slope_z / 2) < 1e-4     # centre of gravity is fixed
    return slope_z / 3


def vxx_vxy(par):
    return (4 / 3 * (par["pps"] + 2 * par["ppp"]), 4 / 3 * (par["pps"] - par["ppp"]))


def from_levels(gap_gamma, depth_x):
    """p-p integrals from Gamma15-Gamma25' and Gamma25'-X4; valence top at 0."""
    vxx = gap_gamma / 2
    vxy = depth_x + vxx
    return {"Es": -6.0, "Ep": vxx, "sss": -1.7, "sps": 2.4,
            "pps": (vxx + 2 * vxy) / 4, "ppp": (vxx - vxy) / 4}


def band_estimate(par):
    """b inferred from band energies alone, as the sp3 model prescribes."""
    zero = np.zeros((3, 3))
    e_g, u_g = np.linalg.eigh(hamiltonian(par, zero, common(2)))
    e_x = np.linalg.eigvalsh(hamiltonian(par, zero, common(2), k=XPOINT))
    p_weight = (np.abs(u_g[1:4]) ** 2).sum(0) + (np.abs(u_g[NORB + 1:NORB + 4]) ** 2).sum(0)
    upper = [i for i in range(4, 2 * NORB) if p_weight[i] > 0.4][:3]
    g25, g15, x4 = e_g[1:4].mean(), e_g[upper].mean(), e_x[2:4].mean()
    return -2 / 3 * ((g25 - x4) + (g15 - g25) / 2), g15 - g25, g25 - x4


# ---- rough inputs for silicon and germanium
rough = {"Si": dict(gap=3.4, depth=2.9, a=0.543, b=-2.2),
         "Ge": dict(gap=3.2, depth=3.2, a=0.566, b=-2.5)}
HARRISON = {"sss": -1.32, "sps": 1.42, "pps": 2.22, "ppp": -0.63}
hbar2_m = const.hbar ** 2 / const.m_e / const.e * 1e18        # eV nm^2

print("Harrison coefficients pp-sigma, pp-pi: %.2f, %.2f" % (HARRISON["pps"], HARRISON["ppp"]))
print("hbar^2/m = %.5f eV nm^2" % hbar2_m)
models = {}
for name, r in rough.items():
    par = from_levels(r["gap"], r["depth"])
    models[name] = par
    vxx, vxy = vxx_vxy(par)
    b_formula = -2 * vxy / 3
    for exps in (common(0), common(2), common(4), MIXED):
        assert abs(b_numeric(par, exps) - b_formula) < 1e-5
    b_bands, gap, depth = band_estimate(par)
    assert abs(gap - r["gap"]) < 1e-9 and abs(depth - r["depth"]) < 1e-9
    assert abs(b_bands - b_formula) < 1e-9
    d = r["a"] * np.sqrt(3) / 4
    unit = hbar2_m / d ** 2
    har = {key: val * unit for key, val in HARRISON.items()}
    har.update(Es=-6.0, Ep=vxx_vxy(har)[0])
    b_har = b_numeric(har, common(2))
    assert abs(b_har + 2 * vxx_vxy(har)[1] / 3) < 1e-5
    print("%s rough inputs: G15-G25' %.1f eV, G25'-X4 %.1f eV, a %.3f nm"
          % (name, r["gap"], r["depth"], r["a"]))
    print("%s from levels: Vxx %.2f, Vxy %.2f, pp-sigma %.3f, pp-pi %.3f eV"
          % (name, vxx, vxy, par["pps"], par["ppp"]))
    print("%s b from levels %.2f eV; rough measured b %.1f eV; ratio %.2f"
          % (name, b_formula, r["b"], b_formula / r["b"]))
    print("%s Harrison: d %.4f nm, hbar^2/(m d^2) %.3f eV, Vxy %.2f eV, b %.2f eV, ratio %.2f"
          % (name, d, unit, vxx_vxy(har)[1], b_har, b_har / r["b"]))

ge = models["Ge"]
vxx, vxy = vxx_vxy(ge)
b = -2 * vxy / 3
for label, exps in (("all 0", common(0)), ("all 2", common(2)),
                    ("all 4", common(4)), ("unequal", MIXED)):
    print("Ge b by diagonalization, exponents %s: %.5f eV" % (label, b_numeric(ge, exps)))

# ---- control: hydrostatic strain must feel the exponent
h = 1e-4
for power in (2, 4):
    top = [np.linalg.eigvalsh(hamiltonian(ge, s * h * np.eye(3), common(power)))[1:4].mean()
           for s in (1, -1)]
    slope = (top[0] - top[1]) / (6 * h)
    assert abs(slope - power * vxx / 3) < 1e-5
    print("Ge hydrostatic slope dEv/d(trace), exponent %d: %.3f eV" % (power, slope))

# ---- strained germanium without spin-orbit coupling
ez = 0.01
strain = tetragonal(ez)
eta = b * (strain[0, 0] - strain[2, 2])
print("Ge strain: ez %.2f %%, ex = ey %.2f %%" % (100 * ez, -50 * ez))
print("linear shifts: xy doublet %.2f meV, z singlet %.2f meV, splitting %.2f meV"
      % (1e3 * eta, -2e3 * eta, 3e3 * eta))
for power in (0, 2, 4):
    exy, e_z = valence_levels(ge, strain, common(power))
    assert abs((exy - e_z) / (3 * eta) - 1) < 0.01
    print("diagonalized, exponent %d: splitting %.3f meV, mean shift %.3f meV"
          % (power, 1e3 * (exy - e_z), 1e3 * (2 * exy + e_z) / 3))

# ---- spin-orbit coupling: (delta/3) L.sigma on the p orbitals of both atoms
levi = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, k], levi[i, k, j] = 1, -1
L = -1j * levi
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])

# the strain operator in the L = 1 space reproduces 3 b e_i on each p orbital
L2 = sum(m @ m for m in L)
H_strain = -3 * b * sum((L[i] @ L[i] - L2 / 3) * strain[i, i] for i in range(3))
assert np.allclose(H_strain, 3 * b * strain, atol=1e-12)


def spin_orbit_levels(par, strain, delta):
    full = np.kron(hamiltonian(par, strain, common(2)), np.eye(2))
    lsig = sum(np.kron(L[i], PAULI[i]) for i in range(3))
    for atom in (0, 1):
        lo = 2 * (atom * NORB + 1)
        full[lo:lo + 6, lo:lo + 6] += delta / 3 * lsig
    e, u = np.linalg.eigh(full)
    rows = [2 * 3, 2 * 3 + 1, 2 * (NORB + 3), 2 * (NORB + 3) + 1]
    pz_top = (np.abs(u[rows][:, 6:8]) ** 2).sum() / 2
    return e[7], e[5], e[3], pz_top


delta = 0.3
tiny = 1e-6
hh, lh, so, _ = spin_orbit_levels(ge, tetragonal(tiny), delta)
assert abs((hh - lh) / (2 * abs(b) * 1.5 * tiny) - 1) < 1e-3
hh, lh, so, pz_top = spin_orbit_levels(ge, strain, delta)
assert pz_top < 1e-9                                   # heavy hole is on top
two = np.linalg.eigvalsh([[delta / 3 - eta, np.sqrt(2) * eta],
                          [np.sqrt(2) * eta, -2 * delta / 3]])
closed = delta / 3 + eta - two[1]
assert abs((hh - lh) / closed - 1) < 0.01
print("rough spin-orbit splitting %.1f eV; eta %.2f meV" % (delta, 1e3 * eta))
print("HH-LH: linear %.2f, 2x2 formula %.2f, full matrix %.2f meV"
      % (2e3 * eta, 1e3 * closed, 1e3 * (hh - lh)))
eta_m = rough["Ge"]["b"] * (strain[0, 0] - strain[2, 2])
two_m = np.linalg.eigvalsh([[delta / 3 - eta_m, np.sqrt(2) * eta_m],
                            [np.sqrt(2) * eta_m, -2 * delta / 3]])
print("HH-LH with the rough measured b, 2x2 formula: %.1f meV"
      % (1e3 * (delta / 3 + eta_m - two_m[1])))
print("thermal energy at 300 K: %.2f meV" % (1e3 * const.k * 300 / const.e))

# ---- biaxially compressed film with the same shear strain
ratio = 0.37
e_par = -1.5 * ez / (1 + 2 * ratio)
film = np.diag([e_par, e_par, -2 * ratio * e_par])
print("film: rough C12/C11 %.2f, in-plane %.3f %%, normal %.3f %%, trace %.3f %%"
      % (ratio, 100 * e_par, 100 * film[2, 2], 100 * np.trace(film)))
for power in (2, 4):
    exy, e_z = valence_levels(ge, film, common(power))
    assert abs((exy - e_z) / (3 * eta) - 1) < 0.04
    print("film, exponent %d: orbital splitting %.2f meV, mean shift %.2f meV"
          % (power, 1e3 * (exy - e_z), 1e3 * (2 * exy + e_z) / 3))

# ---- neglected on-site splitting of the p levels, D * e_i
D = 3 * (rough["Ge"]["b"] - b)
b_onsite = b_numeric(ge, common(2), onsite=D)
assert abs(b_onsite - (b + D / 3)) < 1e-5
print("on-site term D that gives the rough measured b: %.2f eV (b then %.3f eV)" % (D, b_onsite))

# ---- neglected d orbitals, round couplings of typical size, same p-p integrals
# (these are not refitted to the band levels, so the change in b found here is
# not an estimate of what d orbitals do to b in real germanium)
with_d = dict(ge, Ed=14.0, pds=-2.0, pdp=2.0, dds=-1.0, ddp=2.0, ddd=-2.0)
energy, vec = np.linalg.eigh(hamiltonian(with_d, np.zeros((3, 3)), common(2)))
val = np.abs(vec[:, 1:4]) ** 2
w_p = (val[1:4].sum() + val[NORB + 1:NORB + 4].sum()) / 3
w_d = (val[4:NORB].sum() + val[NORB + 4:].sum()) / 3
b_dd = -8 / 27 * (3 * with_d["dds"] - with_d["ddp"] - 2 * with_d["ddd"])
for exps in (common(0), common(2), MIXED):
    assert abs(b_numeric(with_d, exps) - (w_p * b + w_d * b_dd)) < 1e-4
b_est, gap_d, depth_d = band_estimate(with_d)
print("d model inputs: Ed %.0f, pd-sigma %.0f, pd-pi %.0f eV"
      % (with_d["Ed"], with_d["pds"], with_d["pdp"]))
print("d model inputs: dd-sigma %.0f, dd-pi %.0f, dd-delta %.0f eV"
      % (with_d["dds"], with_d["ddp"], with_d["ddd"]))
print("d model: p weight %.3f, d weight %.3f, pure-d term %.3f eV" % (w_p, w_d, b_dd))
print("d model, p-p integrals not refitted: b %.3f eV, against %.3f eV without d" % (b_numeric(with_d, common(2)), b))
print("d model levels: G15-G25' %.2f eV, G25'-X4 %.2f eV" % (gap_d, depth_d))
print("d model: b that the sp3 band-level rule would infer: %.3f eV" % b_est)

print("done: every assertion held")
```

It prints:

```
Harrison coefficients pp-sigma, pp-pi: 2.22, -0.63
hbar^2/m = 0.07620 eV nm^2
Si rough inputs: G15-G25' 3.4 eV, G25'-X4 2.9 eV, a 0.543 nm
Si from levels: Vxx 1.70, Vxy 4.60, pp-sigma 2.725, pp-pi -0.725 eV
Si b from levels -3.07 eV; rough measured b -2.2 eV; ratio 1.39
Si Harrison: d 0.2351 nm, hbar^2/(m d^2) 1.378 eV, Vxy 5.24 eV, b -3.49 eV, ratio 1.59
Ge rough inputs: G15-G25' 3.2 eV, G25'-X4 3.2 eV, a 0.566 nm
Ge from levels: Vxx 1.60, Vxy 4.80, pp-sigma 2.800, pp-pi -0.800 eV
Ge b from levels -3.20 eV; rough measured b -2.5 eV; ratio 1.28
Ge Harrison: d 0.2451 nm, hbar^2/(m d^2) 1.269 eV, Vxy 4.82 eV, b -3.21 eV, ratio 1.29
Ge b by diagonalization, exponents all 0: -3.20000 eV
Ge b by diagonalization, exponents all 2: -3.20000 eV
Ge b by diagonalization, exponents all 4: -3.20000 eV
Ge b by diagonalization, exponents unequal: -3.20000 eV
Ge hydrostatic slope dEv/d(trace), exponent 2: 1.067 eV
Ge hydrostatic slope dEv/d(trace), exponent 4: 2.133 eV
Ge strain: ez 1.00 %, ex = ey -0.50 %
linear shifts: xy doublet 48.00 meV, z singlet -96.00 meV, splitting 144.00 meV
diagonalized, exponent 0: splitting 144.353 meV, mean shift 0.000 meV
diagonalized, exponent 2: splitting 144.346 meV, mean shift 0.080 meV
diagonalized, exponent 4: splitting 144.338 meV, mean shift 0.160 meV
rough spin-orbit splitting 0.3 eV; eta 48.00 meV
HH-LH: linear 96.00, 2x2 formula 78.88, full matrix 79.02 meV
HH-LH with the rough measured b, 2x2 formula: 64.7 meV
thermal energy at 300 K: 25.85 meV
film: rough C12/C11 0.37, in-plane -0.862 %, normal 0.638 %, trace -1.086 %
film, exponent 2: orbital splitting 145.93 meV, mean shift -11.57 meV
film, exponent 4: orbital splitting 146.98 meV, mean shift -23.22 meV
on-site term D that gives the rough measured b: 2.10 eV (b then -2.500 eV)
d model inputs: Ed 14, pd-sigma -2, pd-pi 2 eV
d model inputs: dd-sigma -1, dd-pi 2, dd-delta -2 eV
d model: p weight 0.844, d weight 0.156, pure-d term 0.296 eV
d model, p-p integrals not refitted: b -2.654 eV, against -3.200 eV without d
d model levels: G15-G25' 3.60 eV, G25'-X4 0.80 eV
d model: b that the sp3 band-level rule would infer: -1.738 eV
done: every assertion held
```
